# Hall Angle from Skew Elastic Scattering on a Fermi Circle

## The problem

Carriers of charge \(q\) move in a plane with isotropic dispersion \(\varepsilon(k)\). A weak, uniform, static electric field \(\mathbf E\) acts on them, and there is no magnetic field. Dilute, randomly placed static impurities scatter them elastically, so a collision changes the direction of motion \(\theta\) but not the energy. The rate per unit final angle is \(w(\varphi)\), where \(\varphi=\theta'-\theta\) is the counterclockwise turn. Isotropy allows \(w\) to depend on the turn alone, but \(w(\varphi)\) and \(w(-\varphi)\) may differ. Scattering with this difference is called skew.

(a) Write the collision term for the occupation \(f(\theta)\) at one energy, and justify its treatment of the exclusion principle.

(b) Solve the Boltzmann equation to first order in the field, without assuming that the skewness is small.

(c) Find the tangent of the Hall angle, \(\tan\theta_H=J_y/J_x\) for \(\mathbf E\) along \(x\), as a ratio of two weighted integrals of \(w\). Discuss its sign and its limits.

(d) Evaluate it for the spin-up electrons of a GaAs quantum well with the model rate
\[
w(\varphi)=\frac{\Gamma\,e^{\kappa\cos\varphi}(1+s\sin\varphi)}{2\pi I_0(\kappa)},\qquad |s|\le 1,
\]
where \(I_n\) is a modified Bessel function. Take \(\Gamma=5\ \mathrm{ps^{-1}}\), \(\kappa=2\), \(s=0.002\), a spin-up density of \(2.5\times10^{11}\ \mathrm{cm^{-2}}\) and an effective mass of \(0.067\) electron masses.

## Hints

1. For independent electrons, the operator that removes an electron from state \(k\) evolves linearly. Ask what this implies for the mean occupations.
2. The collision term commutes with rotations. Which functions of \(\theta\) must then be its eigenfunctions?
3. Write plane vectors as complex numbers, \(E_c=E_x+iE_y\). The field drives a single pair of angular harmonics.
4. In part (d), note that \(\sin\varphi\,e^{\kappa\cos\varphi}\) is a derivative.

## Solution

### (a) The collision term

Let \(U_{kk'}\) be the one-electron evolution matrix over a short time \(t\), so that \(c_k(t)=\sum_{k'}U_{kk'}c_{k'}\). If the initial state has no phase relations between different \(k\), then \(\langle c^\dagger_{k'}c_{k''}\rangle=n_{k'}\delta_{k'k''}\), and
\[
n_k(t)=\langle c_k^\dagger(t)c_k(t)\rangle=\sum_{k'}|U_{kk'}|^2\,n_{k'}(0).
\]
This map is linear in the occupations and contains no blocking factors \(1-n\), although the electrons obey the exclusion principle. Take \(t\) long compared with the duration of one collision but short compared with the time between collisions. For \(k\ne k'\), \(|U_{kk'}|^2\), summed over a narrow group of final states \(k\), is then the rate from \(k'\) into that group times \(t\). Unitarity, \(\sum_{k'}|U_{k'k}|^2=1\), gives \(|U_{kk}|^2=1-\sum_{k'\neq k}|U_{k'k}|^2\), which is the loss. To use the map repeatedly as a rate law, one assumes that phases are lost between collisions, as is appropriate for dilute random impurities. Then
\[
C[f](\theta)=\int_0^{2\pi}d\theta'\,\big[w(\theta-\theta')f(\theta')-w(\theta'-\theta)f(\theta)\big].
\]
If \(f\) is independent of angle, gain and loss both equal \(f\int w\,d\varphi\). The equilibrium distribution \(f_0(\varepsilon)\) is therefore stationary even though the rates for a process and its reverse differ.

Skewness needs a broken symmetry. For spinless carriers, time reversal equates the rate \(\theta\to\theta'\) with the rate \(\theta'+\pi\to\theta+\pi\), whose turn is \(-\varphi\), so \(w\) must be even. If spin is conserved, time reversal also flips it and requires only \(w_\uparrow(\varphi)=w_\downarrow(-\varphi)\). One spin species may then scatter skewly in a non-magnetic material.

### (b) The linear response

Apply \(C\) to \(e^{in\theta}\). In the gain term set \(\theta'=\theta-\varphi\):
\[
C\,e^{in\theta}=e^{in\theta}\int w(\varphi)\big(e^{-in\varphi}-1\big)d\varphi=-\lambda_n e^{in\theta},
\qquad
\lambda_n=\int w(\varphi)\big(1-e^{-in\varphi}\big)d\varphi .
\]
Since \(1-e^{-i\varphi}=1-\cos\varphi+i\sin\varphi\), the first eigenvalue is
\[
\lambda_1=A+iB,\qquad A=\int w\,(1-\cos\varphi)\,d\varphi,\qquad B=\int w\sin\varphi\,d\varphi ,
\]
and \(\lambda_{-1}=\lambda_1^*\) because \(w\) is real.

The steady Boltzmann equation is \((\mathbf F/\hbar)\cdot\nabla_{\mathbf k}f=C[f]\), with force \(\mathbf F=q\mathbf E\). Put \(f=f_0+\delta f\). To first order in the field, \(f_0\) suffices on the left, and \(\nabla_{\mathbf k}f_0=\hbar\mathbf v\,\partial f_0/\partial\varepsilon\). Hence
\[
\mathbf F\cdot\mathbf v\,\frac{\partial f_0}{\partial\varepsilon}=C[\delta f].
\]
With \(v_c=ve^{i\theta}\) and \(F_c=F_x+iF_y\), the scalar product is
\[
\mathbf F\cdot\mathbf v=\tfrac12 v\big(F_c^*e^{i\theta}+F_ce^{-i\theta}\big).
\]
Try \(\delta f=\tfrac12(g\,e^{i\theta}+g^*e^{-i\theta})\). Equating the coefficients of \(e^{i\theta}\) gives
\[
vF_c^*\,\frac{\partial f_0}{\partial\varepsilon}=-\lambda_1 g
\quad\Longrightarrow\quad
g=\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\frac{vF_c^*}{A+iB}.
\]
The coefficients of \(e^{-i\theta}\) give the complex conjugate equation.

No other solution is relevant. An undriven harmonic must satisfy \(\lambda_n a_n=0\), and \(\mathrm{Re}\,\lambda_n=\int w(1-\cos n\varphi)\,d\varphi\) is positive for \(n\ne0\) whenever \(w\) is positive over some interval of angles. The eigenvalue \(\lambda_0=0\) expresses the conservation of particle number at each energy by elastic collisions. To first order the field does not change this number either, because it drives only \(n=\pm1\), so \(a_0=0\). The result is thus the exact solution of the linearised equation, for any strength of the skewness.

### (c) Current and Hall angle

Let \(D(\varepsilon)\) be the density of states per area. In the angular average of \(e^{i\theta}\delta f\) only the term with \(e^{-i\theta}\) survives, leaving \(g^*/2\). Therefore
\[
J_c=q\int d\varepsilon\,D\,v\,\frac{g^*}{2}
=\frac{q^2}{2}\int d\varepsilon\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\frac{Dv^2}{A-iB}\;E_c .
\]
At zero temperature \(-\partial f_0/\partial\varepsilon\) is a delta function at the Fermi energy. Multiplying numerator and denominator by \(A+iB\), and taking \(E_c=E\) real,
\[
J_x+iJ_y=\frac{q^2Dv^2}{2}\,\frac{A+iB}{A^2+B^2}\,E .
\]
The real and imaginary parts are \(\sigma_{xx}E\) and \(\sigma_{yx}E\), so
\[
\tan\theta_H=\frac{\sigma_{yx}}{\sigma_{xx}}=\frac BA
=\frac{\int w\sin\varphi\,d\varphi}{\int w(1-\cos\varphi)\,d\varphi}.
\]

For a field along \(y\), \(E_c=iE\), and the real part of \(J_c\) changes sign relative to \(\sigma_{yx}E\). Hence \(\sigma_{xy}=-\sigma_{yx}\) and \(\sigma_{xy}/\sigma_{xx}=-B/A\). The sign of the ratio depends on which off-diagonal element is used. It does not depend on the sign of the charge at given \(w\), since \(q\) enters once through the force and once through the current. If counterclockwise turns outweigh clockwise ones when weighted by \(|\sin\varphi|\), then \(B>0\) and the current is turned counterclockwise from the field.

As a check with strong skewness, take \(w=e^{2\cos(\varphi-0.7)}+0.5+0.4\sin3\varphi\) in dimensionless units. The two integrals give \(B/A=0.655609\). Solving the kinetic equation directly on a grid of 121 angles gives the same \(J_y/J_x\) to all six decimals.

**Meaning of the two rates.** Without a field, \(\partial g/\partial t=-\lambda_1g\). The mean velocity is proportional to \(g^*\), so it evolves as \(e^{-(A-iB)t}\): \(A\) is its decay rate and \(B\) its rate of rotation. A particle that starts along \(x\) with unit speed has the mean final displacement
\[
\int_0^\infty e^{-(A-iB)t}dt=\frac1{A-iB}.
\]
For the strongly skewed rate this predicts \((0.0712,\,0.0467)\). A simulation of random flights gave \((0.0732,\,0.0487)\), with a standard error of \(0.0014\) in each component. Both components lie about 1.4 standard errors above the prediction, which is compatible with statistical noise.

**Limits.** If \(w\) is even, \(B=0\) and there is no Hall current. If \(w\) is constant, \(A\) is also the total collision rate. In general, \(\sin\varphi=(1-\cos\varphi)\cot(\varphi/2)\), so \(B/A\) is the average of \(\cot(\varphi/2)\) with weight \(w(1-\cos\varphi)\). Turns concentrated near one small positive angle therefore give a large Hall angle: each collision removes little forward momentum, but the sideways kicks add. If all scattering is exactly forward, \(A=B=0\) and no steady linear response exists.

**Temperature.** If \(A\) and \(B\) vary with energy over the thermal window, \(\sigma_{xx}\) and \(\sigma_{yx}\) must each be averaged with weight \(-\partial f_0/\partial\varepsilon\) before the ratio is taken. If they are constant there, \(B/A\) holds at finite temperature as well.

### (d) The quantum well

Two integrals follow from the definition of the Bessel functions:
\[
\int_{-\pi}^{\pi}e^{\kappa\cos\varphi}d\varphi=2\pi I_0,\qquad
\int_{-\pi}^{\pi}\cos\varphi\,e^{\kappa\cos\varphi}d\varphi=2\pi I_1 .
\]
For the third, use \(\sin\varphi\,e^{\kappa\cos\varphi}=-\kappa^{-1}\,d(e^{\kappa\cos\varphi})/d\varphi\) and integrate by parts. The boundary term vanishes by periodicity:
\[
\int_{-\pi}^{\pi}\sin^2\!\varphi\,e^{\kappa\cos\varphi}d\varphi=\frac1\kappa\int_{-\pi}^{\pi}\cos\varphi\,e^{\kappa\cos\varphi}d\varphi=\frac{2\pi I_1}{\kappa}.
\]
Terms odd in \(\varphi\) integrate to zero, so
\[
A=\Gamma\Big(1-\frac{I_1}{I_0}\Big),\qquad B=\frac{\Gamma s}{\kappa}\frac{I_1}{I_0},\qquad
\tan\theta_H=\frac{s\,I_1}{\kappa(I_0-I_1)} .
\]
At \(\kappa=2\), \(I_1/I_0=0.6978\). Then
\[
A=5(1-0.6978)=1.511\ \mathrm{ps^{-1}},\qquad
B=\frac{5\times0.002\times0.6978}{2}=0.00349\ \mathrm{ps^{-1}},
\]
\[
\tan\theta_H=\frac{0.00349}{1.511}=0.0023,\qquad \theta_H=0.13^\circ .
\]

For a parabolic band, one spin has \(D=m/(2\pi\hbar^2)\), \(v=\hbar k_F/m\) and \(n_\uparrow=k_F^2/4\pi\). Thus \(Dv^2/2=k_F^2/(4\pi m)=n_\uparrow/m\). Since \(B^2\ll A^2\), \(\sigma_{xx}\simeq n_\uparrow e\mu\) with mobility \(\mu=e/(mA)=1.74\times10^4\ \mathrm{cm^2/(V\,s)}\). This gives \(\sigma_{xx}=0.70\ \mathrm{mS}\) and \(\sigma_{yx}=0.0023\,\sigma_{xx}=1.6\ \mathrm{\mu S}\).

Spin-down electrons have the opposite \(s\). With equal spin densities the transverse charge currents cancel, while the transverse spin current remains.

With \(s\) held fixed, stronger forward peaking raises the tangent towards a finite limit. At small angles \(s\sin^2\varphi\simeq s\varphi^2\) and \(1-\cos\varphi\simeq\varphi^2/2\), so the ratio tends to \(2s\). At \(\kappa=200\) it is \(1.99\,s\), against \(1.15\,s\) at \(\kappa=2\).

**Comparison with real wells.** The mass is a rough GaAs value, and the density is ordinary for such wells. The mobility is low: good modulation-doped wells reach roughly \(10^5\) to \(10^6\ \mathrm{cm^2/(V\,s)}\) or more at low temperature. The skewness \(s\) was chosen, not computed for GaAs, and the tangent is proportional to it. Real wells can break the assumption of conserved spin. For a 15 nm well on a (001) face, the Dresselhaus term linear in \(k\), with a rough coefficient, gives a spin precession of about \(0.16\) rad in the time \(1/A\); the cubic terms, left out here, would lower it by about a sixth. Repeated small precessions about changing axes relax the spin by a fraction of order this angle squared, \(0.024\), per transport time, so the spin component normal to the well survives for some 40 transport times, and the in-plane components for about twice as long. Even well within that span the one-spin result is only approximate. The same Dresselhaus term drives a transverse spin current of its own, per spin of order \(e^2/(8\pi\hbar)\) times the angle squared, about \(0.2\ \mathrm{\mu S}\) or some 15% of the \(\sigma_{yx}\) found here. With the linear term alone, both this current and the skew spin current then fade over some 80 transport times. In a uniform sample under a truly static field, precession acts for as long as the field does, and it can change the spin current strongly even though the angle is small. With the splitting and Fermi wave number held fixed, a tenfold longer transport time would make this angle about \(1.6\) rad, and precession would destroy the spin current before it reached its steady one-spin value.

The model also omits side jump, the sideways displacement during a collision. A rough spin-orbit area \(\ell_{so}^2=0.05\ \mathrm{nm^2}\) gives a conductivity of order \(2\ell_{so}^2n_\uparrow e^2/\hbar\), about 4% of the \(\sigma_{yx}\) found here. This ratio scales as \(1/s\), and the chosen \(s\) is generous: with this spin-orbit area \(\ell_{so}^2k_F^2=0.0016\), and Gaussian impurity potentials of width \(0.5\) to \(3/k_F\) and strength up to the Fermi energy give tangents of about \(5\times10^{-4}\) or less. The side jump is then a sixth of the skew term or more, and for weak or smooth scatterers it can dominate. The kinetic description itself needs a sharp Fermi circle. The half-width at half maximum of a level broadened by collisions, \(\hbar\Gamma/2\), is 9% of the Fermi energy, and \(1/(k_Fl)\), which sets the scale of quantum interference, is \(0.03\), where \(l=v/A\) is the mean free path. At 4 K the thermal energy is 2% of the Fermi energy. These ratios are estimates of size, not computed corrections to the angle. The numerical output lists them with their inputs.

## Variation 1: add a perpendicular magnetic field

*A weak classical magnetic field \(B_z\) turns the carriers at the rate \(\omega_c=-qB_z/m\), counted counterclockwise. Find the new Hall angle.*

The rotation adds \(\omega_c\,\partial\delta f/\partial\theta\) to the left side of the Boltzmann equation. The derivative multiplies \(e^{i\theta}\) by \(i\), so
\[
vF_c^*\frac{\partial f_0}{\partial\varepsilon}+i\omega_cg=-(A+iB)g
\quad\Longrightarrow\quad
g=\Big(-\frac{\partial f_0}{\partial\varepsilon}\Big)\frac{vF_c^*}{A+i(B+\omega_c)} .
\]
The rest of the solution is unchanged, with \(B\) replaced by \(B+\omega_c\):
\[
\tan\theta_H=\frac{B+\omega_c}{A}.
\]
For the spin-up electrons of part (d), skew scattering acts like a field \(B_z=mB/e=1.3\ \mathrm{mT}\), and an applied field of \(-1.3\ \mathrm{mT}\) cancels their Hall current. For spin-down electrons the skew rotation is reversed but the magnetic one is not, so this field doubles their Hall tangent in magnitude.

## Variation 2: blocking factors inserted by hand

*Suppose the gain is multiplied by \(1-f(\theta)\) and the loss by \(1-f(\theta')\). What happens to the Hall current if \(A\) and \(B\) do not depend on energy?*

Expanding the products gives the former collision term plus
\[
-f(\theta)\int d\theta'\,\big[w(\theta-\theta')-w(\theta'-\theta)\big]f(\theta').
\]
The bracket is twice the odd part of \(w(\theta-\theta')\). Put \(f=f_0+\delta f\) and keep first order. The term \(\delta f(\theta)f_0\int[\dots]d\theta'\) vanishes because the bracket is odd. The remaining term is \(-2f_0\) times the odd part of the original gain. The blocked equation therefore keeps \(A\) but replaces \(B\) by \((1-2f_0)B\). At filling \(f_0=0.3\), direct linearisation of the blocked term gives the factor \(0.4000\), as expected.

With \(u=1-2f_0\), one has \((-\partial f_0/\partial\varepsilon)\,d\varepsilon=du/2\). Taking \(Dv^2\) constant over the thermal window as well,
\[
\sigma_{yx}\propto\int_{-1}^{1}\frac{du}{2}\,\frac{uB}{A^2+u^2B^2}=0,
\]
because the integrand is odd. The inserted factors would remove the Hall current entirely under these conditions. They conflict with the linear map of part (a), which already respects the exclusion principle.

## Computed results

```
TESTS WITH A STRONGLY SKEWED RATE (dimensionless)
total rate                         17.46465
one-minus-cosine rate A            9.82061
sine rate B                        6.43848
B/A by quadrature                  0.655609
J_y/J_x from angular grid          0.655609
J_y/J_x from random flights        0.6660
mean flight x, simulated           0.07318
mean flight x, predicted           0.07122
standard error x                   0.00143
mean flight y, simulated           0.04873
mean flight y, predicted           0.04669
standard error y                   0.00141
many-electron occupation error     7.8e-16
filling in blocked test            0.30
skew factor with blocking          0.4000
GAAS WELL, SPIN-UP ELECTRONS (rough material values)
effective mass / electron mass     0.067
total density                      5.00e+11 cm^-2
spin-up density                    2.50e+11 cm^-2
well width                         15.0 nm
temperature                        4.0 K
electric field                     1.0 V/cm
time between collisions            0.20 ps
forward-peaking kappa              2.0
chosen skewness s                  0.0020
Bessel ratio I1/I0                 0.69777
total rate Gamma                   5.0000 ps^-1
one-minus-cosine rate A            1.51113 ps^-1
sine rate B                        0.003489 ps^-1
transport time 1/A                 0.6618 ps
Fermi wave number                  0.1772 nm^-1
Fermi speed                        3.063e+05 m/s
Fermi energy                       17.86 meV
mean free path                     202.7 nm
mobility                           1.737e+04 cm^2/(V s)
sigma_xx, spin up                  0.69582 mS
sigma_yx, spin up                  1.6065 uS
tan(Hall angle)                    0.002309
Hall angle                         0.1323 deg
equivalent magnetic field          1.329 mT
tan/s at kappa = 200               1.9925
NEGLECTED EFFECTS (order of magnitude)
spin-orbit area, rough             0.05 nm^2
Dresselhaus coefficient, rough     10 eV A^3
side jump / skew conductivity      0.0379
spin precession per transport time 0.1563 rad
precession angle squared           0.0244
spin splitting / Fermi energy      0.0087
level broadening / Fermi energy    0.0921
interference scale 1/(kF l)        0.0278
thermal energy / Fermi energy      0.0193
Fermi-circle shift / kF            5.67e-04
field energy per path / kT         0.0588
second-subband gap, hard walls     74.8 meV
```
